How thick must a polar tunnel-junction interlayer be?

QUESTION

I am working on a nitride tunnel junction: a p-type layer, a thin polar interlayer, then an n-type layer of the same material as the p-type one. The interfaces of the interlayer carry bound charges of 0.03 C/m², with opposite signs, and its relative permittivity is ten. I am asked to show that, with depletion regions neglected, it needs about 10 nm to supply a drop of 3.4 V.

I cannot settle the factors. If I use the field of one charged sheet, σ/(2ε₀εᵣ), I get 20 nm. If I argue that bound charge already contains the response of the dielectric, and so divide by ε₀ alone, I get 1 nm. I also don't see why the drop should be 3.4 V, or what "neglecting depletion" does to the answer. Is 10 nm a thickness I could design with?

ANSWER

Both of your wrong factors come from what is being counted: one sheet or two in the first case, and which bound charge in the second.

Setting and conventions

Let z run from the p side to the n side, with the interlayer at 0 < z < t. I use atomic units in the algebra, so e = ħ = mₑ = 1 and 4πε₀ = 1. Gauss's law is then dE/dz = 4πρ, and the displacement is D = E + 4πP.

Split the polarization into two parts. One is present at zero field: the spontaneous and piezoelectric part, P₀. The other is the response to the field, (εᵣ − 1)E/4π. Then

D = εᵣE + 4πP₀.

The charge σ in this problem is the jump of P₀. A polarization that varies along z carries the charge density −dP/dz, so a step of P₀ leaves a sheet charge equal to minus the step. If P₀ is larger by σ inside the interlayer than outside, there is a sheet −σ at z = 0, on the p side, and a sheet +σ at z = t, on the n side. This is the orientation that helps the junction.

I assume for now that the outer layers are field-free right up to the interfaces, that the interlayer contains no mobile or dopant charge, and that the device is much wider than t.

The field and the thickness

With no free charge at the interface z = 0, D is continuous there. Outside, E = 0, so

4πP₀(out) = εᵣE + 4πP₀(in).

Since P₀(in) − P₀(out) = σ,

E = −4πσ/εᵣ.

The minus sign says that the field points from n to p, from the positive sheet to the negative one. Call its magnitude F = 4πσ/εᵣ. The potential rises from p to n by

V = φ(t) − φ(0) = −∫₀ᵗ E dz = Ft = 4πσt/εᵣ,

and therefore

t = εᵣV/(4πσ).

In SI units 4πσ becomes σ/ε₀, so with ε₀ = 8.854 × 10⁻¹² F/m the field is

F = 0.03/(10 × 8.854 × 10⁻¹²) V/m = 3.388 MV/cm.

This is 0.3388 V per nm, and

t = 3.40/0.3388 = 10.03 nm,

or about 100 Å. That is the required result.

Where the factor of two went

A single sheet in a uniform dielectric does give 2πσ/εᵣ on each side, which is your σ/(2ε₀εᵣ). But there are two sheets. Between them, the field of the positive sheet points away from it, towards p, and the field of the negative sheet points towards it, also towards p. The two add to 4πσ/εᵣ. Beyond either interface they point in opposite directions and cancel. The pair therefore leaves the outer layers field-free without help from other charge.

Coulomb's law shows the same thing and tells you how wide "wide" must be. Replace the sheets by discs of radius R. For the positive disc, the potential at its centre exceeds that at a distance t along the axis by

(σ/εᵣ) ∫₀ᴿ 2πr [1/r − 1/√(r² + t²)] dr.

The negative disc contributes the same amount. With r = tu, the sum is

V = (4πσt/εᵣ) ∫₀^(R/t) [1 − u/√(1 + u²)] du
  = (4πσt/εᵣ) [1 + R/t − √(1 + R²/t²)].

For R much larger than t the last bracket tends to 1 − t/(2R). A device of radius 10 µm loses 0.05% of the drop on its axis, giving 3.398 V instead of 3.400 V.

Where the factor of ten went

The response polarization inside the interlayer is

(εᵣ − 1)E/4π = −σ(εᵣ − 1)/εᵣ.

At z = t it ends, and leaves the sheet charge −σ(1 − 1/εᵣ). Added to the original +σ, this makes a net charge

σ − σ(1 − 1/εᵣ) = σ/εᵣ.

Here that is 0.30 µC/cm², against 3.0 µC/cm² for σ itself. You may use the net charge with the vacuum law, F = 4π(σ/εᵣ), or the zero-field charge with the permittivity, F = 4πσ/εᵣ. They are the same field. Your 1 nm would be right if 0.03 C/m² were the net charge, response included. The polarization charge that belongs with a separately stated permittivity is the zero-field one.

Why 3.4 V

A tunnel junction needs filled valence states on the p side at the same energy as conduction states on the n side. An electron has charge −1, so its band edges follow −φ. Both outer layers are the same material, with gap E_g, and I can write

E_c(n) = −φₙ,
E_v(p) = −φₚ − E_g.

The edges line up when φₙ − φₚ = E_g. The band offsets of the interlayer do not appear, because what is gained at one interface is given back at the other. For GaN the gap is roughly 3.4 eV, hence 3.4 V.

Equilibrium asks for slightly more or less than this. Let the Fermi level lie ζₙ above the conduction edge of the n layer and ζₚ below the valence edge of the p layer. One common Fermi level requires

−φₙ + ζₙ = −φₚ − E_g − ζₚ,

so the total drop across the junction at zero bias is

V_bi = φₙ − φₚ = E_g + ζₙ + ζₚ.

The Fermi energies follow from the doping. For a parabolic band of mass m,

N = (2m)^(3/2)/(2π²) ∫₀^∞ √ε dε / [1 + exp((ε − ζ)/kT)].

Take 5 × 10¹⁹ cm⁻³ fully ionized dopants on each side, 300 K, and masses of 0.2 for electrons and 1.5 for holes. Solving numerically gives ζₙ = 0.245 eV and ζₚ = 0.012 eV, so V_bi = 3.657 V. The interlayer would need 3.657/0.3388 = 10.79 nm to supply all of it.

Acceptors in GaN are deep enough for full ionization to be doubtful. With a level 0.17 eV above the valence edge and the usual fourfold acceptor degeneracy, the neutral p layer obeys

p = N_A / [1 + 4 exp((0.17 eV + ζₚ)/kT)].

The Fermi level then moves to about 0.10 eV above the valence edge, V_bi falls to 3.543 V, and the thickness becomes 10.46 nm. Both corrections leave "about 10 nm" standing. The last digits belong to this simple band model, which leaves out many-body shifts of the bands. Exchange among the electrons alone would lower the n-side Fermi level by about 0.05 eV, which is worth 0.15 nm of thickness.

What neglecting depletion means

Now let each outer layer be depleted, with ionized dopant charge q per area: positive donors on the n side, negative acceptors on the p side. Use the same εᵣ in all layers. Going inwards through the n side, the field magnitude grows linearly from zero to 4πq/εᵣ at the interface. Crossing the sheet +σ raises it to 4π(σ + q)/εᵣ in the interlayer.

The n-side depletion width is q/N_D. The average field there is half the maximum, so its drop is

½ (4πq/εᵣ)(q/N_D) = 2πq²/(εᵣN_D).

The p side gives the same with N_A. The total is

V_bi = 4π(σ + q)t/εᵣ + (2πq²/εᵣ)(1/N_D + 1/N_A).

For q ≥ 0 the right side increases with q. If 4πσt/εᵣ equals V_bi, then q = 0: this is the thickness at which neglecting depletion is consistent. If t is smaller, q must be positive, and depletion makes up the difference. If t is larger, carriers accumulate at the interfaces, and the quadratic terms no longer describe the outer layers. At t = 0 the relation reduces to that of an ordinary abrupt p–n junction.

So "needs 10 nm" means "needs 10 nm to do the job alone". A thinner interlayer can still have its bands aligned.

Take t = 5 nm with the fully ionized doping above. The bound charge alone gives 0.3388 × 5 = 1.694 V. The depletion width that would hold a charge equal to σ is 3.745 nm, that is, 1.87 × 10¹³ cm⁻² divided by 5 × 10¹⁹ cm⁻³, with one more digit kept. For a width w on each side, in nm, the relation reads in volts

3.657 = 1.694(1 + w/3.745) + (0.3388/3.745)w².

Its positive root is w = 2.79. The interlayer then carries 2.955 V and the two depleted regions together 0.702 V.

This relation assumes abrupt depletion edges. I also solved Poisson's equation,

d²φ/dz² = −4πρ/εᵣ,

by finite differences, with Fermi–Dirac carriers in the outer layers, fully ionized dopants, the two bound sheets, and no carriers in the interlayer. It gives 2.89 V across the interlayer and 0.77 V outside. The abrupt relation is thus about 2% high for the interlayer drop, relative to this solution.

Orientation matters too. Keep the thickness, doping and total drop fixed, and reverse the bound charges. The same Poisson calculation now puts 2.87 V across the depleted outer layers instead of 0.77 V. The polar charge works against the junction, and more dopant charge is needed to overcome it.

What happens at 10.03 nm itself? There the bound charge supplies 3.40 V, while equilibrium with full ionization asks for 3.657 V. The Poisson solution puts 3.61 V across the interlayer and 0.04 V outside. The interlayer carries more than 3.40 V because a little depletion charge on each side, about 6% of σ, strengthens the field in it. Neglecting the outer drop is therefore a good approximation at this thickness, provided the interlayer stays free of carriers.

When the interlayer does not stay empty

That proviso is the weak point for an InGaN interlayer, whose gap is smaller than that of GaN. Take a gap of 2.5 eV, with offsets of 0.6 eV in the conduction band and 0.3 eV in the valence band. At the n-side interface the interlayer conduction edge lies 0.6 eV below that of n-GaN, and it rises towards the p side with slope F. This is a pocket for electrons.

To see whether it holds a state, I diagonalized the one-dimensional effective-mass Hamiltonian on a grid, with the unscreened field and flat bands in the n layer. The lowest level lies 0.166 eV below the n-GaN conduction edge, and so 0.411 eV below the Fermi level. A two-dimensional band starting at energy E₁ holds

n = (m/π) kT ln[1 + exp((E_F − E₁)/kT)]

electrons per area, which here is 3.4 × 10¹³ cm⁻². The bound charge corresponds to only 1.87 × 10¹³ cm⁻². A pocket filled that far would more than cancel the positive sheet, so the unscreened field cannot be the self-consistent one.

Repeating the Poisson calculation at 10.03 nm, with electrons and holes now admitted to the interlayer, gives a self-consistent estimate. The interlayer holds 1.1 × 10¹³ electrons per cm² near the n side and a similar number of holes near the p side, and its drop falls from 3.61 V to 3.25 V, with thickness, doping and bound charge held fixed. The outer layers must take up 0.41 V instead of 0.04 V. Halving the mesh changes the drop by 0.4 mV. This solution treats the carriers semiclassically and leaves out the quantized levels of the pocket and the spread of their wave functions into the n layer. A coupled Schrödinger–Poisson solution with the same single parabolic bands and masses holds fewer carriers inside the interlayer, about 0.8 × 10¹³ electrons and 0.55 × 10¹³ holes per cm², and gives a drop of 3.31 V. The semiclassical filling is thus overstated in this model, and its drop is low by about 0.07 V.

Alignment is not yet a large current

The bands line up, but electrons must still cross the gap of the interlayer. At fixed energy E, let u = E − E_v be the height above the local valence edge. It grows from 0 to the interlayer gap G over a length

L = G/F = 2.5/0.3388 = 7.38 nm.

The other 2.66 nm or so of the layer is taken up by the two offsets, (0.6 + 0.3)/0.3388.

A simple two-band model with the same mass m at both edges has the decay constant

κ = √[2m u(G − u)/G].

Near either edge this becomes the usual single-band form; near the valence edge, for example, κ² ≈ 2mu. For motion normal to the layers, the WKB exponent is twice the integral of κ. With dz = du/F,

2∫κ dz = (2/F) √(2m/G) ∫₀^G √[u(G − u)] du.

The last integral is the area of a half-disc of radius G/2, which is πG²/8. Hence

2∫κ dz = π√(2m) G^(3/2)/(4F).

With m = 0.2 this is 21.0, and the transmission factor exp(−21.0) is 7.6 × 10⁻¹⁰. This is a factor in the current and not a current: the supply of carriers, the bias and the transverse motion are missing. It also uses the unscreened field. In the semiclassical potential with carriers admitted to the interlayer, the same two-band model gives an exponent of about 24.5 at the Fermi level, for two reasons of similar size: the field in the middle of the layer falls to 3.12 MV/cm, which raises the interlayer part to 22.8, and the depleted edge of the p layer, where the Fermi level now lies in the gap, adds a barrier worth about 1.8. The result also depends strongly on the mass taken near the valence edge. With separate masses mₑ and mₕ at the two edges, the decay constant can be written κ² = 2mₑmₕu(G − u)/[mₕu + mₑ(G − u)]. With the unscreened field, mₑ = 0.2 and mₕ = 1.5, the hole mass used above, the exponent rises to about 30 and the factor falls to about 10⁻¹³. That value of mₕ is a density-of-states mass dominated by the heavy band. For motion along the c axis the conduction band couples mainly to the crystal-field split-off band, whose mass in that direction is roughly 0.14 to 0.17. This gives an exponent of 19 to 20, close to the equal-mass value. The estimate does show that alignment and easy tunnelling are separate requirements.

In this model both the thickness and the exponent vary as 1/σ at fixed εᵣ, gap and mass. Doubling the bound charge would halve the thickness to 5.0 nm and the exponent to 10.5, which raises the transmission factor by exp(10.5), or about 4 × 10⁴. In a real alloy the gap would change along with the charge, so this is a statement about the model and not a recipe.

Can you design with 10 nm?

The parameters above are rough values in the regime of a GaN/InGaN/GaN tunnel junction, and the acceptor doping is at the high end. For such a device, 10 nm is a first estimate of how thick an empty polar layer must be, and not yet a design thickness. The assumption most clearly broken is that of an empty interlayer; this costs 0.37 V of the interlayer drop at fixed thickness in the semiclassical estimate, and 0.30 V with quantized carriers. A thicker layer recovers little of it: in the same semiclassical model the drop is 3.29 V at 12.5 nm and still only 3.34 V at 25 nm. The charge also depends on strain: if relaxation removed a fifth of σ, the thickness at which the bound sheets alone supply 3.4 V would rise by a quarter, to 12.5 nm. Finally, the field of 3.39 MV/cm is about 1.1 times 3 MV/cm, a rough bulk breakdown field for GaN. The smaller gap of an InGaN interlayer suggests a lower breakdown field, and so a larger ratio. The ratio does not settle whether a layer this thin breaks down, since I have not calculated impact ionization, but it is a reason to examine leakage and reliability separately.

I would use t = εᵣV/(4πσ) to choose a starting thickness, then solve for the charge and the tunnelling current together. Since depletion can supply part of the drop and a shorter path helps tunnelling, the best layer need not be the one that supplies all 3.4 V alone.
